**Richardson constant from metal-side and semiconductor-side counting**

The program examines $J=A^*T^2e^{-\phi/k_BT}$ with $A^*=4\pi e m_sk_B^2/h^3$, where $\phi$ is the barrier height, $m_s$ the semiconductor mass and $m_m$ the metal mass. It sums the flux over metal wave vectors and asserts that, with transverse wave vector conserved, the constant agrees with the $m_s$ formula within 0.3% for $m_m$ from 0.5 to 5 free-electron masses. The output gives 24.0 A cm⁻² K⁻² in all four cases, while the condition on metal normal energy alone gives 60 to 601. Further assertions cover a shallow emitter whose own states limit the flux, a semiconductor with three different masses, and the sharp-step transmission formula against a finite-difference interface. For a disordered lattice strip the program asserts that total transmission never exceeds the number of open semiconductor channels in the 30 interfaces drawn for each metal. The mean sharp-step transmission rises from 0.33 to 0.58 as $m_m$ goes from 1 to 5 free-electron masses at fixed Fermi energy, so the prefactor changes but stays below $A^*$. At 600 V reverse bias the computed current is about $4\times10^8$ times the ideal thermionic value, because tunnelling dominates. This calculation leaves out the image force, which would raise the current further.

## Numerical check

```python
# Result under test: thermionic emission from a metal into a semiconductor has
#   J = A T^2 exp(-phi/kT),  A = 4 pi e m_s k^2 / h^3,
# with the SEMICONDUCTOR mass m_s and no dependence on the metal mass m_m, when
# energy and transverse wave vector are conserved, the metal has a matching state
# for every semiconductor state, and every permitted state is transmitted.
# Symbols: phi barrier (eV), EF metal Fermi energy above its band bottom (eV),
# W = EF + phi, Vt = kT in eV, masses in units of the free-electron mass m0.
# Energies in eV, lengths in m, current densities in A/cm2 unless noted.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import airy

q, h, hbar, kB, m0, eps0 = C.e, C.h, C.hbar, C.k, C.m_e, C.epsilon_0
T, ms, phi, EF = 300.0, 0.20, 0.90, 8.0
W, Vt = EF + phi, kB * T / q
boltz = np.exp(-phi / Vt)


def richardson(m):
    """Derived formula, A/(cm2 K2)."""
    return 4 * np.pi * q * m * m0 * kB**2 / h**3 * 1e-4


def metal_count(mm, well, conserve_kt, n=2000):
    """Sum e*v_z*f over metal k-space; return J/(T^2 exp(-phi/kT))."""
    span = 30 * Vt
    mt = ms if conserve_kt else mm
    low = max(0.0, well - span * ms / mm) if conserve_kt else well
    kt_max = np.sqrt(2 * mt * m0 * q * span) / hbar
    z0, z1 = np.sqrt(2 * mm * m0 * q * np.array([low, well + span])) / hbar
    dkt, dkz = kt_max / n, (z1 - z0) / n
    kt = ((np.arange(n) + 0.5) * dkt)[:, None]
    kz = (z0 + (np.arange(n) + 0.5) * dkz)[None, :]
    above = hbar**2 * (kt**2 + kz**2) / (2 * mm * m0 * q) - well
    if conserve_kt:   # a propagating semiconductor state must exist
        allowed = above > hbar**2 * kt**2 / (2 * ms * m0 * q)
    else:             # naive: metal normal energy above the barrier
        allowed = hbar**2 * kz**2 / (2 * mm * m0 * q) > well
    f = 1 / (np.exp((phi + above) / Vt) + 1)
    flux = 2 / (2 * np.pi)**3 * 2 * np.pi * kt * hbar * kz / (mm * m0) * f
    return q * np.sum(flux * allowed) * dkt * dkz * 1e-4 / (T**2 * boltz)


# Metal-side count for several metal masses
masses = [0.5, 1.0, 2.0, 5.0]
A_s = richardson(ms)
true_count = [metal_count(m, W, True) for m in masses]
naive_count = [metal_count(m, W, False) for m in masses]
for m, a, b in zip(masses, true_count, naive_count):
    assert abs(a / A_s - 1) < 3e-3          # midpoint grid with a sharp edge
    assert abs(b / richardson(m) - 1) < 3e-3
    assert abs(a / b - ms / m) < 3e-3 * ms / m * 2
grid_shift = abs(metal_count(1.0, W, True, 1000) / true_count[1] - 1)


# Light metal mass: the metal disc can become the smaller one
def light_factor(mm, well):
    x = mm * well / ((ms - mm) * Vt)
    return 1 - (1 - mm / ms) * np.exp(-x)


shallow_formula = light_factor(0.1, 2 * Vt)
shallow_count = metal_count(0.1, 2 * Vt, True) / A_s
assert abs(shallow_count - shallow_formula) < 4e-3
assert shallow_formula < 0.95
mass_1pct = brentq(lambda m: light_factor(m, W) - 0.99, 1e-5, 0.1)


# Semiconductor-side flux with three different principal masses
def semiconductor_count(mx, my, mz):
    k0 = np.sqrt(2 * m0 * kB * T) / hbar
    ix = quad(lambda u: np.exp(-u * u / mx), -12, 12)[0] * k0
    iy = quad(lambda u: np.exp(-u * u / my), -12, 12)[0] * k0
    iz = quad(lambda u: u / mz * np.exp(-u * u / mz), 0, 12)[0]
    iz *= hbar * k0**2 / m0
    return q * 2 / (2 * np.pi)**3 * ix * iy * iz * 1e-4 / T**2


assert abs(semiconductor_count(ms, ms, ms) / A_s - 1) < 1e-6
aniso = semiconductor_count(0.2, 0.4, 0.9)
assert abs(aniso / richardson(np.sqrt(0.2 * 0.4)) - 1) < 1e-6


# Quantum reflection at a sharp step (continuous psi and psi'/m)
def step_T(Ez, Et, mm):
    vm = np.sqrt((W + Ez + Et * (1 - ms / mm)) / mm)
    vs = np.sqrt(Ez / ms)
    return 4 * vm * vs / (vm + vs)**2


def self_energy(E, onsite, t):
    """Retarded self-energy of a half-infinite chain with hopping -t."""
    c = (np.asarray(onsite, float) - E) / (2 * t)
    inside = c + 1j * np.sqrt(np.maximum(1 - c * c, 0))
    outside = c - np.sign(c) * np.sqrt(np.maximum(c * c - 1, 0))
    return -t * np.where(np.abs(c) <= 1, inside, outside)


def mesh_step_T(Ez, Et, mm, a=2e-12):
    tm = hbar**2 / (2 * mm * m0 * a * a * q)
    ts = hbar**2 / (2 * ms * m0 * a * a * q)
    on_m, on_s = -W + Et * ms / mm + 2 * tm, Et + 2 * ts
    E = Ez + Et
    sm, ss = self_energy(E, on_m, tm), self_energy(E, on_s, ts)
    G = 1 / (E - (on_m + on_s) / 2 - sm - ss)
    return float(4 * sm.imag * ss.imag * abs(G)**2)


for mm in (1.0, 5.0):
    for Ez, Et in ((0.02, 0.03), (0.08, 0.01)):
        assert abs(mesh_step_T(Ez, Et, mm) / step_T(Ez, Et, mm) - 1) < 3e-3


def mean_T(mm):
    """Average of step_T over the emitted thermal flux."""
    x, w = np.polynomial.legendre.leggauss(120)
    u, wu = 3 * (x + 1), 3 * w
    y, wy = np.polynomial.laguerre.laggauss(20)
    D = step_T(Vt * u[:, None]**2, Vt * y[None, :], mm)
    return float((wu * 2 * u * np.exp(-u * u)) @ D @ wy)


scan = {m: mean_T(m) for m in (0.5, 1.0, 2.0, 5.0, 70.0, 1000.0)}
assert scan[0.5] < scan[1.0] < scan[2.0] < scan[5.0] < scan[70.0] < 1
assert scan[1000.0] < scan[70.0]


# Rough interface: lattice strip, energies in units of the semiconductor hopping
def strip(t_metal, rough, rng, N=60, E=0.3, depth=0.8):
    n = np.arange(1, N + 1)
    band = 2 * (1 - np.cos(np.pi * n / (N + 1)))
    on_m = E - depth + t_metal * band + 2 * t_metal
    on_s = band + 2
    sm, ss = self_energy(E, on_m, t_metal), self_energy(E, on_s, 1.0)
    gm, gs = -2 * sm.imag, -2 * ss.imag
    U = np.sqrt(2 / (N + 1)) * np.sin(np.pi * np.outer(n, n) / (N + 1))
    V = U @ np.diag(rough * rng.uniform(-1, 1, N)) @ U
    G = np.linalg.inv(np.diag(E - (on_m + on_s) / 2 - sm - ss) - V)
    P = gs[:, None] * np.abs(G)**2 * gm[None, :]
    mixed = 1 - np.trace(P) / P.sum()
    return int(np.sum(gm > 1e-12)), int(np.sum(gs > 1e-12)), P.sum(), mixed


rng = np.random.default_rng(4)
strips = []
for t_metal in (0.5, 0.25):                 # metal 2 and 4 times heavier
    Nm, Ns, clean, _ = strip(t_metal, 0.0, rng)
    draws = [strip(t_metal, 2.0, rng) for _ in range(30)]
    largest = max(d[2] for d in draws)
    mixing = float(np.mean([d[3] for d in draws]))
    assert Nm > Ns and clean <= Ns and largest <= Ns and mixing > 0.1
    strips.append((1 / t_metal, Nm, Ns, clean, largest, mixing))
assert strips[1][1] > strips[0][1] and strips[1][2] == strips[0][2]


# Sharp step followed by a uniform field F (V/m): reflection and tunnelling
def theta_of(F):
    return (hbar**2 * q**2 * F**2 / (2 * ms * m0))**(1 / 3) / q


def field_T(Ez, F, mm=1.0):
    th = theta_of(F)
    ai, aip, bi, bip = airy(-Ez / th)
    psi = bi + 1j * ai
    L = -(F / th) * (bip + 1j * aip) / psi / ms
    imL = (F / th) / (np.pi * np.abs(psi)**2) / ms
    a = np.sqrt(2 * mm * m0 * q * (W + Ez)) / hbar / mm
    return 4 * a * imL / np.abs(1j * a + L)**2


assert abs(field_T(0.1, 1e4) / step_T(0.1, 0.0, 1.0) - 1) < 1e-3


def field_factor(F):
    """Current with reflection and tunnelling / ideal thermionic current."""
    E = np.linspace(-min(phi + 1, 60 * theta_of(F)), 30 * Vt, 40001)
    supply = np.log1p(np.exp(-(phi + E) / Vt))
    return trapezoid(supply * field_T(E, F), E) / (Vt * boltz)


N_d, eps_r, mobility, F_break, V_rev = 1e16, 9.5, 1000.0, 3.0, 600.0
Nc = 2 * (2 * np.pi * ms * m0 * kB * T / h**2)**1.5 * 1e-6
V_bi = phi - Vt * np.log(Nc / N_d)
eps = eps_r * eps0
fields = [np.sqrt(2 * q * N_d * 1e6 * V / eps) for V in (V_bi, V_bi + V_rev)]
lowering = [np.sqrt(q * F / (4 * np.pi * eps)) for F in fields]
factors = [field_factor(F) for F in fields]
assert factors[1] > 1e3                     # thermionic picture fails here
kT_length = Vt / fields[0] * 1e9
tau = mobility * 1e-4 * ms * m0 / q
free_path = np.sqrt(8 * kB * T / (np.pi * ms * m0)) * tau * 1e9
alpha = 0.2                                 # rough non-parabolicity, 1/eV
nonpar = quad(lambda x: x * (1 + alpha * Vt * x) * np.exp(-x), 0, 60)[0]
assert abs(nonpar - (1 + 2 * alpha * Vt)) < 1e-8
J300 = A_s * T**2 * boltz
J500 = A_s * 500.0**2 * np.exp(-phi * q / (kB * 500.0))

print(f"Inputs: T={T:.0f} K, m_s={ms:.2f} m0, phi={phi:.2f} eV, EF={EF:.1f} eV")
print(f"kT = {Vt*1e3:.2f} meV; W = {W:.2f} eV")
print(f"A for free-electron mass = {richardson(1):.2f} A/(cm2 K2)")
print(f"A* from formula with m_s = {A_s:.2f} A/(cm2 K2)")
print("Metal k-space count, A in A/(cm2 K2):")
for m, a, b in zip(masses, true_count, naive_count):
    print(f" m_m={m:.1f} m0: k_t conserved {a:.2f}, naive {b:.1f}")
print(f"Shift of count, grid 1000 to 2000: {grid_shift:.1e} (relative)")
eps_mean = 2 * Vt
k_s = np.sqrt(2 * ms * m0 * q * eps_mean) / hbar * 1e-9
print(f"At energy 2kT = {eps_mean*1e3:.1f} meV above the band edge:")
print(f" semiconductor disc radius = {k_s:.3f} 1/nm")
for m in (1.0, 5.0):
    k_m = np.sqrt(2 * m * m0 * q * (W + eps_mean)) / hbar * 1e-9
    ang = np.degrees(np.arcsin(k_s / k_m))
    print(f" m_m={m:.0f} m0: metal radius {k_m:.2f} 1/nm, angle {ang:.2f} deg")
print("Shallow well W=2kT, m_m=0.1 m0, flux / ideal flux:")
print(f" count {shallow_count:.4f}, formula {shallow_formula:.4f}")
print(f"Metal mass for 1% loss at W={W:.1f} eV: {mass_1pct:.5f} m0")
print(f"Masses x,y,z = 0.2,0.4,0.9 m0: A = {aniso:.2f} A/(cm2 K2)")
print("Sharp-step mean transmission and A** in A/(cm2 K2):")
for m, d in scan.items():
    print(f" m_m={m:.1f} m0: <D>={d:.3f}, A**={A_s*d:.2f}")
print("Lattice strip: channels and total transmission (pure numbers)")
for r, Nm, Ns, cl, la, mi in strips:
    print(f" m_m/m_s={r:.0f}: metal {Nm}, semiconductor {Ns} channels")
    print(f"  clean {cl:.2f}, largest rough {la:.2f}, k_t-changing {mi:.2f}")
print(f"J ideal at 300 K = {J300:.2e} A/cm2")
print(f"J ideal at 500 K = {J500:.2e} A/cm2")
print(f"Doping {N_d:.0e} cm-3, Nc {Nc:.2e} cm-3, ratio {N_d/Nc:.4f}")
print(f"Metal-side occupation at barrier top = {boltz:.1e}")
print(f"Relative permittivity {eps_r:.1f}; built-in voltage {V_bi:.3f} V")
for name, F, dl, r in zip(("0 V", "600 V reverse"), fields, lowering, factors):
    print(f"{name}: field {F*1e-8:.3f} MV/cm, image lowering {dl*1e3:.1f} meV")
    print(f" image factor exp(lowering/kT) = {np.exp(dl/Vt):.2f}")
    print(f" reflection+tunnelling / ideal (m_m=1 m0) = {r:.3g}")
print(f"Rough breakdown field = {F_break:.1f} MV/cm")
print(f"A* if transverse mass is 0.22 m0 = {richardson(0.22):.2f} A/(cm2 K2)")
print(f"Non-parabolicity {alpha:.1f} 1/eV: A* factor {nonpar:.4f}")
print(f"Mobility {mobility:.0f} cm2/Vs: mean free path {free_path:.1f} nm")
print(f"Distance for a kT drop at 0 V = {kT_length:.1f} nm")
print("verified")
```

Printed output:

```
Inputs: T=300 K, m_s=0.20 m0, phi=0.90 eV, EF=8.0 eV
kT = 25.85 meV; W = 8.90 eV
A for free-electron mass = 120.17 A/(cm2 K2)
A* from formula with m_s = 24.03 A/(cm2 K2)
Metal k-space count, A in A/(cm2 K2):
 m_m=0.5 m0: k_t conserved 24.03, naive 60.1
 m_m=1.0 m0: k_t conserved 24.03, naive 120.2
 m_m=2.0 m0: k_t conserved 24.04, naive 240.3
 m_m=5.0 m0: k_t conserved 24.03, naive 600.9
Shift of count, grid 1000 to 2000: 2.0e-04 (relative)
At energy 2kT = 51.7 meV above the band edge:
 semiconductor disc radius = 0.521 1/nm
 m_m=1 m0: metal radius 15.33 1/nm, angle 1.95 deg
 m_m=5 m0: metal radius 34.27 1/nm, angle 0.87 deg
Shallow well W=2kT, m_m=0.1 m0, flux / ideal flux:
 count 0.9324, formula 0.9323
Metal mass for 1% loss at W=8.9 eV: 0.00263 m0
Masses x,y,z = 0.2,0.4,0.9 m0: A = 33.99 A/(cm2 K2)
Sharp-step mean transmission and A** in A/(cm2 K2):
 m_m=0.5 m0: <D>=0.252, A**=6.05
 m_m=1.0 m0: <D>=0.333, A**=8.00
 m_m=2.0 m0: <D>=0.430, A**=10.33
 m_m=5.0 m0: <D>=0.577, A**=13.86
 m_m=70.0 m0: <D>=0.911, A**=21.89
 m_m=1000.0 m0: <D>=0.729, A**=17.52
Lattice strip: channels and total transmission (pure numbers)
 m_m/m_s=2: metal 26, semiconductor 10 channels
  clean 9.75, largest rough 7.47, k_t-changing 0.44
 m_m/m_s=4: metal 42, semiconductor 10 channels
  clean 8.78, largest rough 7.34, k_t-changing 0.67
J ideal at 300 K = 1.64e-09 A/cm2
J ideal at 500 K = 5.10e-03 A/cm2
Doping 1e+16 cm-3, Nc 2.24e+18 cm-3, ratio 0.0045
Metal-side occupation at barrier top = 7.6e-16
Relative permittivity 9.5; built-in voltage 0.760 V
0 V: field 0.054 MV/cm, image lowering 28.6 meV
 image factor exp(lowering/kT) = 3.02
 reflection+tunnelling / ideal (m_m=1 m0) = 0.59
600 V reverse: field 1.513 MV/cm, image lowering 151.4 meV
 image factor exp(lowering/kT) = 349.85
 reflection+tunnelling / ideal (m_m=1 m0) = 4.31e+08
Rough breakdown field = 3.0 MV/cm
A* if transverse mass is 0.22 m0 = 26.44 A/(cm2 K2)
Non-parabolicity 0.2 1/eV: A* factor 1.0103
Mobility 1000 cm2/Vs: mean free path 27.4 nm
Distance for a kT drop at 0 V = 4.8 nm
verified
```
